# Terahertz transmission of a weakly photoconducting thin film on a substrate

## Definitions and conventions

A film fills $0<z<d$. Vacuum lies at $z<0$ and a thick, non-magnetic, lossless substrate of constant real index $n$ at $z>d$. A terahertz probe arrives from the vacuum at normal incidence, with its electric field $E$ along $x$ and its magnetic field $H$ along $y$. SI units are used, and

$$k_0=\omega/c,\qquad Z_0=\mu_0c=1/(\epsilon_0c),\qquad h=Z_0H .$$

Fields vary as $e^{-i\omega t}$, so the spectrum of a record is $E(\omega)=\int E(t)e^{+i\omega t}dt$. A transform with the opposite sign gives the complex conjugates of the results below.

The film has relative permittivity $\varepsilon$ from bound charge. A pump adds a conductivity $\Delta\sigma(z,\omega)$, and with it the sheet conductance

$$G(\omega)=\int_0^d\Delta\sigma(z,\omega)\,dz ,$$

which is $d\,\Delta\sigma$ for uniform excitation. The pumped and unpumped transmitted fields are $E$ and $E_0$, and the signal is $S=(E-E_0)/E_0$. The result is

$$S(\omega)\simeq-\frac{Z_0G(\omega)}{1+n}. \tag{1}$$

It holds to leading order under these conditions:

- The signal is weak: $Z_0|G|\ll1+n$.
- The film is initially insulating: its dark sheet conductance $G_d$ obeys $Z_0|G_d|\ll1+n$.
- The film is electrically thin: $(1+n)k_0d$ and $k_0d(\varepsilon+n)/(1+n)$ are small.
- The excitation is laterally uniform over the probe and leaves the substrate unchanged.
- The substrate echo is removed from the record.
- For a ratio of spectra, $\Delta\sigma$ is steady while the probe passes.

## Field equations and the sheet limit

Faraday's law for these polarizations is $dE/dz=i\omega\mu_0H$. Ampère's law is $-dH/dz=\sigma E-i\omega\epsilon_0\varepsilon E$. Since $\omega\mu_0=k_0Z_0$ and $Z_0\omega\epsilon_0=k_0$, they become

$$\frac{dE}{dz}=ik_0h,\qquad \frac{dh}{dz}=(ik_0\varepsilon-Z_0\sigma)E. \tag{2}$$

A wave travelling towards $+z$ has $h=E$ in vacuum and $h=nE$ in the substrate; one travelling towards $-z$ has the opposite sign of $h$. Tangential $E$ and $H$ are continuous at both faces. With incident, reflected and transmitted amplitudes $E_i$, $E_r$, $E_t$,

$$E(0)=E_i+E_r,\quad h(0)=E_i-E_r,\quad E(d)=E_t,\quad h(d)=nE_t .$$

Let $d\to0$ at fixed sheet conductance. The first of equations (2) changes $E$ across the film by a term proportional to $k_0d$, which vanishes. In the second, the bound-charge term also vanishes, but the conduction term leaves the sheet current $J_s=\int\sigma E\,dz$:

$$E_i+E_r=E_t,\qquad nE_t-(E_i-E_r)=-Z_0J_s .$$

The second relation reads $E_i-E_r=nE_t+Z_0J_s$. Adding the first eliminates $E_r$:

$$2E_i=(1+n)E_t+Z_0J_s . \tag{3}$$

An insulating film has $J_s=0$, so $E_0=2E_i/(1+n)$. Subtracting this from the pumped field gives

$$E-E_0=-\frac{Z_0J_s}{1+n}. \tag{4}$$

The current sheet radiates into vacuum and substrate together. Their wave admittances, $1/Z_0$ and $n/Z_0$, add, and this is the origin of $1+n$. The minus sign says that the radiated field opposes the field driving an ohmic current.

For a steady response $J_s=GE$, and equation (3) becomes $2E_i=(1+n+Z_0G)E$. Hence

$$\frac{E}{E_0}=\frac{1+n}{1+n+Z_0G}=\frac1{1+x},\qquad x=\frac{Z_0G}{1+n}, \tag{5}$$

and

$$S=\frac1{1+x}-1=-\frac{x}{1+x}=-x+x^2-\cdots . \tag{6}$$

The first term is equation (1). Behind the film, both records acquire the same propagation factor and the same exit-face transmission, which cancel in $S$.

Saturation need not be neglected in an inversion. Multiplying $S=-x/(1+x)$ by $1+x$ gives $S+Sx=-x$, so $x(1+S)=-S$ and

$$G=-\frac{1+n}{Z_0}\,\frac{S}{1+S}. \tag{7}$$

A strong case tests equation (5). For $n=3.1$ and $Z_0G=3$ it predicts $4.1/7.1=0.577$. Numerical integration of equations (2) through a 1 nm film with $\varepsilon=10$ at 1 THz gives 0.5775. The linear formula would give $1-3/4.1=0.27$.

## A film that already conducts

If the dark film has sheet conductance $G_d$, equation (3) gives $E_0=2E_i/(1+n+Z_0G_d)$. With the pump, $G_d$ is replaced by $G_d+G$. The ratio minus one is

$$S=\frac{1+n+Z_0G_d}{1+n+Z_0G_d+Z_0G}-1
=-\frac{Z_0G}{1+n+Z_0G_d+Z_0G}.$$

For small $G$ this becomes

$$S\simeq-\frac{Z_0G}{1+n+Z_0G_d}. \tag{8}$$

Dark conductance loads the sheet and reduces the fractional response. For $Z_0G_d=2$ and $n=3.1$ the reduction factor is $4.1/6.1=0.672$. The field equations, solved for a 1 nm film with added $Z_0G=10^{-3}$, give 0.6722.

The scale for "insulating" is therefore $(1+n)/Z_0=4.1/(376.73\ \Omega)=10.9$ mS. A film may carry a measurable direct current and still satisfy the condition. What matters is its sheet conductance at the probe frequency against this scale.

## Conductance that changes during the probe

Equation (4) was written for amplitudes, but its coefficients do not depend on frequency when $n$ is constant. It therefore holds between the real fields at each instant:

$$\Delta E(t)=E(t)-E_0(t)=-\frac{Z_0}{1+n}J_s(t). \tag{9}$$

This form needs no steady conductance. Suppose that $N_s(t)$ electrons per area are present, with mass $m$, scattering time $\tau$ and mobility $\mu=e\tau/m$. New electrons are born with zero mean momentum. The momentum per area obeys

$$\frac{dP}{dt}=-\frac P\tau-eN_s(t)E(t).$$

Birth adds no momentum, so it contributes no further term; momentum removed by carrier loss is neglected. Since $J_s=-eP/m$, multiplication by $-e/m$ gives

$$\frac{dJ_s}{dt}=-\frac{J_s}{\tau}+\frac{e^2N_s}{m}E
=-\frac{J_s}{\tau}+\frac{G_{\rm dc}(t)}{\tau}E,\qquad G_{\rm dc}=eN_s\mu, \tag{10}$$

because $e^2N_s/m=eN_s\mu/\tau$. For a weak signal, $E$ on the right may be replaced by $E_0$. Multiplying by $e^{t/\tau}$ and integrating from the distant past, where $J_s=0$, gives

$$\Delta E(t)\simeq-\frac{Z_0}{(1+n)\tau}\int_{-\infty}^{t}e^{-(t-t')/\tau}G_{\rm dc}(t')E_0(t')\,dt'. \tag{11}$$

Two limits guide the reading of data. If $\tau$ is much shorter than the times over which $G_{\rm dc}$ and $E_0$ vary, the integral tends to $\tau G_{\rm dc}(t)E_0(t)$. The ratio $\Delta E(t)/E_0(t)$ then follows the instantaneous conductance, away from zeros of $E_0$. A ratio of spectra does not: the transform of the product $G_{\rm dc}(t)E_0(t)$ is a convolution, which mixes probe frequencies.

If $G_{\rm dc}$ is steady, equation (10) gives $-i\omega J_s=-J_s/\tau+G_{\rm dc}E/\tau$. Multiplying by $\tau$ and collecting $J_s$,

$$G(\omega)=\frac{G_{\rm dc}}{1-i\omega\tau}
=G_{\rm dc}\frac{1+i\omega\tau}{1+\omega^2\tau^2}. \tag{12}$$

Equation (11) was tested against a finite-difference solution of the time-dependent Maxwell equations. The grid step was 1 µm and $n$ was 3.1. The probe was $(1-2u^2)e^{-u^2}$, where $u$ is time from its peak divided by 0.3 ps. The conductance rose from zero to 32.04 µS as a hyperbolic tangent of width 0.05 ps, centred on the probe peak, with $\tau=50$ fs. The largest difference from equation (11) was 0.21% of the peak field change. This is comparable with the saturation omitted from the first-order formula, about 0.3%; the grid error was not separated from it.

## Finite thickness and depth profile

The first correction in $k_0d$ follows from equations (2), integrated backwards from the exit face. Set $E(d)=1$ and $h(d)=n$. Since $E(0)+h(0)=2E_i$, the transmitted field for given incident field is proportional to $1/D$, where $D=E(0)+h(0)$. The integral equations are

$$E(z)=1-ik_0\int_z^d h\,dz',\qquad
h(z)=n-\int_z^d(ik_0\varepsilon-Z_0\Delta\sigma)E\,dz'.$$

In the dark film, to first order in $k_0$, inserting $h=n$ and $E=1$ under the integrals gives

$$E(z)=1-ik_0n(d-z),\qquad h(0)=n-ik_0\varepsilon d,$$

$$D_0=1+n-ik_0d(\varepsilon+n). \tag{13}$$

Now add $\Delta\sigma$ to first order. Its direct contribution to $h(0)$ is

$$\delta h(0)=Z_0\int_0^d\Delta\sigma(z)\,[1-ik_0n(d-z)]\,dz .$$

The change $\delta E$ is itself of order $k_0$, and it feeds back into $h$ through $ik_0\varepsilon$, so that feedback is of second order. The change of $E$ at the front is

$$\delta E(0)=-ik_0\int_0^d dz\,Z_0\int_z^d\Delta\sigma(z')dz'
=-ik_0Z_0\int_0^d z'\Delta\sigma(z')dz' .$$

The last step exchanges the order of integration: for each $z'$, the variable $z$ runs from 0 to $z'$. Define the centroid $\bar z=\int z\,\Delta\sigma\,dz/G$, which is real if the phase of $\Delta\sigma$ does not vary with depth. Then

$$\delta D=Z_0G\,[1-ik_0n(d-\bar z)-ik_0\bar z]. \tag{14}$$

The field ratio is $D_0/(D_0+\delta D)$, so $x$ in equation (6) is replaced by $X=\delta D/D_0$. To first order,

$$\frac1{D_0}\simeq\frac1{1+n}\left[1+ik_0d\,\frac{\varepsilon+n}{1+n}\right],$$

and therefore

$$X=\frac{Z_0G}{1+n}(1+i\kappa),\quad
\kappa=k_0\left[d\,\frac{\varepsilon+n}{1+n}-n(d-\bar z)-\bar z\right]. \tag{15}$$

The term $nk_0(d-\bar z)$ is why $nk_0d$, and not only $k_0d$, must be small: for $n=18$, $\varepsilon=10$, $k_0d=0.03$ and uniform excitation, $\kappa=-0.24$. The depth profile is absent at leading order and enters the first correction through its centroid. For real $\Delta\sigma$ that correction is a phase. Its effect on the magnitude begins at second order, where other omitted terms also appear. To include $\kappa$ when inverting a weak signal, divide the right side of equation (7) by $1+i\kappa$. Because $\kappa$ was derived to first order in $\Delta\sigma$, this step need not improve the result when $Z_0|G|$ is comparable with $1+n$.

## The substrate echo

Part of the probe reflects from the exit face, returns to the film, reflects there and leaves later. Let a wave of amplitude $a$ approach the film from the substrate, and let $b$ be reflected. In the sheet limit the field is $a+b$ on both sides. On the substrate side $h=n(b-a)$, and on the vacuum side $h=-(a+b)$. The current jump gives

$$n(b-a)+(a+b)=-Z_0G(a+b).$$

Moving terms in $b$ to the left and terms in $a$ to the right,

$$b(n+1+Z_0G)=a(n-1-Z_0G),\qquad
r=\frac ba=\frac{n-1-Z_0G}{n+1+Z_0G}. \tag{16}$$

The echo amplitude is proportional to the first transmission times $r$. If $G$ is unchanged when the echo arrives and $Z_0|G|\ll n-1$, fractional changes add:

$$S_{\rm echo}\simeq-\frac{Z_0G}{n+1}-\frac{Z_0G}{n-1}-\frac{Z_0G}{n+1}
=-Z_0G\left[\frac2{n+1}+\frac1{n-1}\right]. \tag{17}$$

Dividing by equation (1) gives $2+(n+1)/(n-1)=2+4.1/2.1=3.95$ for $n=3.1$. The field equations for a 1 nm film with $Z_0G=10^{-3}$ give 3.952. A record containing both pulses therefore cannot be inverted with equation (1). For a 0.5 mm substrate the echo is delayed by $2nD/c=10.34$ ps, where $D$ here is the substrate thickness. Cutting the record before it limits the frequency resolution to roughly $1/(10\ \text{ps})=0.1$ THz.

## Worked example: gallium oxide on sapphire

Consider a 200 nm β-Ga₂O₃ film on c-cut sapphire at 300 K, probed at 1 THz. Rough typical inputs are $n=3.1$, $\varepsilon=10$, $m=0.28\,m_e$ and $\mu=50$ cm²/Vs. The film absorbs $4.0\times10^{12}$ photons per cm² at 5.2 eV, or 3.33 µJ/cm². This photon energy lies above the gap of the β phase, roughly 4.5 to 4.9 eV, and below the sapphire gap; it would not clear the gap of α-Ga₂O₃, near 5.3 eV, which also grows on c-cut sapphire. The electrons are born with up to a few tenths of an eV of excess energy, so the 300 K mobility applies only at pump–probe delays long enough for them to have cooled. Each absorbed photon is taken to give one mobile electron. Holes are taken to be self-trapped and to carry no current.

The mean density is $4.0\times10^{12}\ \text{cm}^{-2}/(2.0\times10^{-5}\ \text{cm})=2.0\times10^{17}$ cm⁻³, and the mean dc photoconductivity is 1.60 S/cm. Thus

$$G_{\rm dc}=(160.2\ \text{S/m})(2.00\times10^{-7}\ \text{m})=32.04\ \mu\text{S},$$

$$Z_0G_{\rm dc}=0.01207,\qquad S_{\rm lin}=-\frac{0.01207}{4.1}=-0.2944\%.$$

Saturation changes this to $-0.2936\%$. The scattering time $\tau=\mu m/e$ is 7.96 fs, so $\omega\tau=0.050$ and the real conductance at 1 THz is 0.25% below its dc value.

For an absorption depth $L=100$ nm, $\Delta\sigma\propto e^{-z/L}$. With $q=e^{-d/L}=0.135$, integration by parts gives

$$\bar z=\frac{L^2(1-q)-Ldq}{L(1-q)}=L-\frac{dq}{1-q}=68.7\ \text{nm}.$$

The bracket in equation (15) is $639-407-69=163$ nm. With $k_0d=0.00419$, this gives $\kappa=0.00419\times163/200=3.4$ mrad. The larger quantity $k_0d(\varepsilon+n)/(1+n)=0.0134$ is partly cancelled by the field variation inside the film.

This correction was tested by integrating equations (2) with the exponential profile and a real conductance of $0.01G_{\rm dc}$. The remainder of $X(1+n)/(Z_0G)$ beyond $1+i\kappa$ was $2.69\times10^{-5}$. Halving both $d$ and $L$, at fixed sheet conductance and frequency, reduced it to $6.71\times10^{-6}$. The factor of 4.00 is that of a second-order remainder.

With the full Drude conductance, the field equations give

$$S=(-0.2928-0.0156i)\%.$$

The ratio of imaginary to real part is 0.053, close to $\omega\tau+\kappa=0.053$. Reading it as $\omega\tau$ alone would overestimate the scattering time by about 7%, although $\kappa$ barely affects the real part.

If $\phi$ mobile electrons result from each absorbed photon, the signal determines the product $\phi\mu$, not its factors. Let $N_{\rm abs}$ be the number of absorbed photons per area. Substituting $G=eN_{\rm abs}\phi\mu$ in equation (1) gives

$$\phi\mu\simeq-\frac{(1+n)\,\mathrm{Re}\,S}{Z_0eN_{\rm abs}}=49.7\ \text{cm}^2/\text{Vs}=4.97\times10^{-3}\ \text{m}^2/\text{Vs}.$$

This is 0.56% below the input. Saturation accounts for 0.29%, Drude response for 0.25%, and the product $\omega\tau\kappa$ for about 0.02%. Equation (7) removes the first part; the second requires a measured or assumed frequency dependence.

## Limits of the model in this example

For the c-cut geometry, the largest signal error estimated below comes from the finite size of the pump spot. Let the pump intensity be $e^{-2r^2/w_p^2}$ and the probe field $e^{-r^2/w_t^2}$. For detection matched to the probe mode, the film response is weighted by $e^{-2r^2/w_t^2}$. Since $\int_0^\infty re^{-ar^2}dr=1/(2a)$, the mean conductance relative to its central value is

$$\frac{1/w_t^2}{1/w_t^2+1/w_p^2}=\frac{w_p^2}{w_p^2+w_t^2}.$$

For $w_p=2.0$ mm and $w_t=0.5$ mm, a signal computed from the central density is reduced by 5.9%. This figure depends on the detection: on-axis far-field detection weights the film by $e^{-r^2/w_t^2}$ and gives $w_p^2/(w_p^2+2w_t^2)$, an 11% reduction. It also depends on frequency, because a focused probe is usually wider at lower frequency; for $w_t=1.0$ mm the matched-detection loss is 20%, so the loss distorts the measured spectrum as well as its scale. If the probe field lay along the extraordinary axis of sapphire, with $n$ about 3.4, the signal would be about 7% smaller at the same $G$. The c-cut avoids this at normal incidence.

With a rough trapping time of 100 ps, 1.0% of the carriers disappear during a 1 ps probe. The density at the front face is $4.6\times10^{17}$ cm⁻³, or 0.12 of the band density of states, $3.7\times10^{18}$ cm⁻³. Boltzmann statistics is thus approximate there, and any density dependence of the mobility is left out. If all absorbed energy became heat, the front would warm by 0.13 K for a heat capacity of 3.0 J/(cm³ K).

A pump-induced permittivity change $\Delta\varepsilon$ acts as an added conductivity $-i\omega\epsilon_0\Delta\varepsilon$. It would need to be 2.9 to match the dc-conductance signal in size. A change of $+0.14$ would already cancel the Drude imaginary part. The real part is therefore the safer measure of conductance here.

An incident field of 1.0 kV/cm becomes 0.49 kV/cm in the film. The corresponding drift speed $\mu E$ is about $10^{-3}$ of the thermal speed, and the field is $6\times10^{-5}$ of a rough breakdown field of 8 MV/cm. Two pump photons together exceed the sapphire gap. For a flat-topped 100 fs pump pulse and a generous two-photon coefficient of 1 cm/GW, the substrate gains about $2\times10^{-5}$ as many carriers per area as the film.

In real Ga₂O₃ films on sapphire, the assumed mobility is on the favourable side, and defective films can be well below it. The signal scales with $\phi\mu$: a film with 10 cm²/Vs and the same yield would give about $-0.06\%$. Unintentional doping matters less to the optics. Dark conductance equal to the photoconductance here would lower the fractional signal by about 0.3% of itself. The Drude form is itself only a rough model here: a scattering time of 8 fs gives a level broadening $\hbar/\tau$ of 83 meV, well above the thermal energy of 26 meV. The frequency correction and the imaginary part of the signal are therefore illustrative, whereas equation (1) does not depend on the Drude form. Grain boundaries can cause further departures from it. Equation (1) still returns the effective sheet conductance at the probe frequency if the grains are much smaller than the probe wavelength and the film is otherwise uniform across the probe, but equation (12) then no longer supports an extrapolation to dc. The numerical output lists the inputs and remaining values.

## Numbers as computed

```
Vacuum impedance Z0: 376.73 ohm
Film thickness: 200 nm; pump absorption depth: 100 nm
Substrate index n: 3.1; film permittivity: 10
Probe frequency: 1.0 THz; temperature: 300 K
Electron mobility: 50 cm2/Vs; mass: 0.28 m_e
Absorbed photons per area: 4.0e+12 cm^-2
Photon energy: 5.2 eV; absorbed fluence: 3.33 uJ/cm2
Mean electron density: 2.0e+17 cm^-3
Mean photoconductivity (dc): 1.602 S/cm
Sheet conductance G: 32.04 uS; Z0*G: 0.01207
Linear signal -Z0*G/(1+n): -0.2944 %
Same with saturation -x/(1+x): -0.2936 %
Full Maxwell signal, real part: -0.2928 %
Full Maxwell signal, imaginary part: -0.0156 %
Mobility inferred from real part: 49.72 cm2/Vs
Scattering time: 7.96 fs; omega*tau: 0.0500
Drude loss of real part: 0.250 %
k0*d: 0.00419; k0*d*(eps+n)/(1+n): 0.01339
Centroid of photoconductivity: 68.7 nm
Thickness phase kappa: 3.422 mrad
Remainder beyond kappa at d: 2.69e-05; at d/2: 6.71e-06
Remainder ratio d to d/2: 4.000
Strong test Z0*G=3, field ratio from Maxwell: 0.5775
Dark film Z0*G0=2: signal relative to insulating film: 0.6722
Echo signal relative to first-pulse signal: 3.952
Substrate: 0.5 mm; echo delay: 10.34 ps
Time-domain test, scattering time: 50 fs
Time-domain test, largest mismatch / peak change: 0.21 %
Substrate index 3.4 instead: signal changes by -6.82 %
Pump radius: 2.0 mm; probe radius: 0.5 mm
Signal lost by spot sizes: 5.88 %
Trapping time: 100 ps; probe duration: 1 ps
Carriers lost during probe: 1.00 %
Front density: 4.63e+17 cm^-3
Band density of states Nc: 3.72e+18 cm^-3
Degeneracy measure, front density/Nc: 0.124
Heat capacity: 3.0 J/(cm3 K); front heating: 0.128 K
Permittivity change equal in size to signal: 2.88
Incident probe field: 1.0 kV/cm; in film: 0.488 kV/cm
Drift speed / thermal speed: 1.11e-03
Rough breakdown field: 8 MV/cm
Film field / breakdown field: 6.1e-05
Two-photon coefficient: 1 cm/GW; pump: 100 fs
Substrate carriers / film carriers: 2.0e-05
```
